# Rydberg constant and proton radius from two hydrogen lines: verification in Python

```python
"""Rydberg constant and proton radius from two hydrogen lines.

Result under test: with X = (mu/m_e) c R_inf and Y = C r^2, every line
corrected for known terms obeys f = A X - B Y.  For 1S-2S plus a second line,
    D = A2 B1 - A1 B2,
    X = (B1 f2 - B2 f1)/D,   Y = (A1 f2 - A2 f1)/D,
so the error of the second line is amplified by B1/|D| and A1/|D|, whatever
the error of 1S-2S.  With 2S-4P as the second line, the errors of X and Y have
a correlation of about 0.995 even at equal line errors, and an accurate 1S-2S
line brings it still closer to 1.
A = 1/n^2 - 1/n'^2; B = the same with cubes, counting S levels only.
r = rms charge radius; C = (4/3) c R_inf (mu/m_e)^3 / a0^2.
s1, s2 = standard errors of the two lines.  Frequencies are in Hz internally.
"""
import numpy as np
import mpmath as mp
from scipy import constants

mp.mp.dps = 40


def codata(name):
    return mp.mpf(constants.value(name))


rydberg_hz = codata("Rydberg constant times c in Hz")
alpha = codata("fine-structure constant")
bohr_fm = codata("Bohr radius") * mp.mpf(10) ** 15
mass_factor = 1 / (1 + codata("electron-proton mass ratio"))
X_ref = mass_factor * rydberg_hz
C = mp.mpf(4) / 3 * rydberg_hz * mass_factor ** 3 / bohr_fm ** 2
r_ref = mp.mpf("0.84")
y_ref = r_ref ** 2
s1, s2 = 10.0, 1000.0


# Finite-size shifts, nonrelativistic, in reduced-mass atomic units.
def solved_shift(n, rms, shape):
    """S-level shift for a uniform sphere or a thin shell of given rms radius."""
    edge = rms * mp.sqrt(mp.mpf(5) / 3) if shape == "sphere" else rms

    def mismatch(defect):
        nu = n - defect
        energy = -1 / (2 * nu ** 2)
        if shape == "sphere":
            p, q = -3 * edge - 2 * edge ** 2 * energy, edge
        else:
            p, q = -2 * edge - 2 * edge ** 2 * energy, mp.mpf(0)
        # inner solution: u'' = (p + q s^2) u, with s = r/edge
        coeff = [mp.mpf(1)]
        for k in range(20):
            previous = coeff[k - 1] if k > 0 else mp.mpf(0)
            coeff.append((p * coeff[k] + q * previous)
                         / ((2 * k + 3) * (2 * k + 2)))
        slope = sum((2 * k + 1) * c for k, c in enumerate(coeff))
        inner = slope / sum(coeff) / edge
        # outer solution: decaying Coulomb function
        z = 2 * edge / nu
        a = 1 - nu
        ratio = -a * mp.hyperu(a + 1, 3, z) / mp.hyperu(a, 2, z)
        outer = 2 / nu * (1 / z - mp.mpf(1) / 2 + ratio)
        return outer - inner

    defect = mp.findroot(mismatch, (-0.3 * rms ** 2, -0.8 * rms ** 2),
                         solver="secant", tol=mp.mpf(10) ** -30)
    return -1 / (2 * (n - defect) ** 2) + mp.mpf(1) / (2 * n ** 2)


rms_au = r_ref * mass_factor / bohr_fm
shift_hz = {}
for shape in ("sphere", "shell"):
    for n in (1, 2):
        shift_hz[n, shape] = 2 * X_ref * solved_shift(n, rms_au, shape)
        formula = C * y_ref / n ** 3
        # nonrelativistic terms omitted by the formula are of relative order
        # r/a0, about 1e-5; the relativistic correction, about 6e-4, is larger
        # and is left out of both the formula and the solved shift
        assert abs(shift_hz[n, shape] / formula - 1) < 2e-4

edge = rms_au * mp.sqrt(mp.mpf(5) / 3)


def p_integrand(r):
    extra = 1 / r - (3 - (r / edge) ** 2) / (2 * edge)
    return r ** 4 * mp.exp(-r) / 24 * extra


p_shift_hz = 2 * X_ref * mp.quad(p_integrand, [0, edge])
assert 0 < p_shift_hz < 1e-8 * shift_hz[2, "sphere"]


# Line coefficients and the full nonlinear model.
def line_coefficients(lower, upper):
    (n, l), (m, k) = lower, upper
    A = 1 / n ** 2 - 1 / m ** 2
    B = (l == 0) / n ** 3 - (k == 0) / m ** 3
    return A, B


A1, B1 = line_coefficients((1, 0), (2, 0))
A2, B2 = line_coefficients((2, 0), (4, 1))
D = A2 * B1 - A1 * B2


def fine_structure(n, X):
    """Leading relativistic shift of a level with j = 1/2."""
    return -alpha ** 2 * X / n ** 3 * (1 - mp.mpf(3) / (4 * n))


def level(n, l, X, y):
    size = C * (X / X_ref) ** 3 * y / n ** 3 if l == 0 else 0
    return -X / n ** 2 + fine_structure(n, X) + size


def two_lines(X, y):
    e1, e2, e4 = level(1, 0, X, y), level(2, 0, X, y), level(4, 1, X, y)
    return e2 - e1, e4 - e2


def solve_full(nu1, nu2):
    """Iterate the complete model, including the R dependence of K and C."""
    X, y = X_ref * (1 + mp.mpf(10) ** -9), mp.mpf("0.5")
    for _ in range(20):
        g1, g2 = two_lines(X, y)
        d1, d2 = nu1 - g1, nu2 - g2
        X += (B1 * d2 - B2 * d1) / D
        y += (A1 * d2 - A2 * d1) / D / C
    g1, g2 = two_lines(X, y)
    assert abs(g1 - nu1) < 1e-12 and abs(g2 - nu2) < 1e-12
    return X, y


nu1, nu2 = two_lines(X_ref, y_ref)
K1 = fine_structure(2, X_ref) - fine_structure(1, X_ref)
K2 = fine_structure(4, X_ref) - fine_structure(2, X_ref)
f1, f2 = nu1 - K1, nu2 - K2
X_found = (B1 * f2 - B2 * f1) / D
Y_found = (A1 * f2 - A2 * f1) / D
r_found = mp.sqrt(Y_found / C)
X_full, y_full = solve_full(nu1, nu2)
assert abs(X_found - X_full) < 1e-6
assert abs(r_found - mp.sqrt(y_full)) < 1e-12

# Error formulas against random line errors and numerically solved shifts.
var_X = (B1 ** 2 * s2 ** 2 + B2 ** 2 * s1 ** 2) / D ** 2
var_Y = (A1 ** 2 * s2 ** 2 + A2 ** 2 * s1 ** 2) / D ** 2
cov_XY = (A1 * B1 * s2 ** 2 + A2 * B2 * s1 ** 2) / D ** 2
sigma_X, sigma_Y = np.sqrt(var_X), np.sqrt(var_Y)
one_minus_sq = (s1 * s2 / D) ** 2 / (var_X * var_Y)
one_minus_corr = one_minus_sq / (1 + np.sqrt(1 - one_minus_sq))
approx_corr = 0.5 * (s1 / s2 * D / (A1 * B1)) ** 2
conditional_X = 1 / np.sqrt((A1 / s1) ** 2 + (A2 / s2) ** 2)

unit = C * y_ref
size1 = float(shift_hz[1, "sphere"] / unit)
size2 = float(shift_hz[2, "sphere"] / unit)
matrix = np.array([[A1, size2 - size1], [A2, -size2]])
rng = np.random.default_rng(12345)
errors = rng.normal(size=(2, 200000)) * np.array([[s1], [s2]])
dX, dY = np.linalg.solve(matrix, errors)
sample_cov = np.cov(dX, dY)
sample_gap = 1 - np.corrcoef(dX, dY)[0, 1]
sample_slope = sample_cov[0, 1] / sample_cov[1, 1]
sample_conditional = np.std(dX - sample_slope * dY)
# sampling noise is below one percent for all these quantities
assert abs(np.std(dX) / sigma_X - 1) < 0.02
assert abs(np.std(dY) / sigma_Y - 1) < 0.02
assert abs(sample_cov[0, 1] / cov_XY - 1) < 0.03
assert abs(sample_gap / one_minus_corr - 1) < 0.03
assert abs(approx_corr / sample_gap - 1) < 0.03
assert abs(sample_conditional / conditional_X - 1) < 0.02
assert abs(sample_slope / (7 / 6) - 1) < 1e-3

# A shifted second line, solved with the complete model.
r_target = mp.mpf("0.88")
dY_target = C * (r_target ** 2 - y_ref)
df2 = D * dY_target / A1
dX_target = B1 * dY_target / A1
X_moved, y_moved = solve_full(nu1, nu2 + df2)
assert abs(mp.sqrt(y_moved) - r_target) < 1e-5
assert abs((X_moved - X_ref) / dX_target - 1) < 1e-3

# An S-level theory error t/n^3 is absorbed by the radius alone.
t = mp.mpf(1000)
X_theory, y_theory = solve_full(nu1 + t / 8 - t, nu2 - t / 8)
assert abs(X_theory - X_ref) < 1e-6 * t
assert abs(C * (y_theory - y_ref) / t - 1) < 1e-6
dr_theory = mp.sqrt(y_theory) - r_ref

# Comparison of second lines at equal error s2, with s1 negligible.
choices = {"2S-2P": ((2, 0), (2, 1)), "2S-4P": ((2, 0), (4, 1)),
           "2S-8D": ((2, 0), (8, 2)), "1S-3S": ((1, 0), (3, 0)),
           "2P-4D": ((2, 1), (4, 2))}
table = []
for name, (lower, upper) in choices.items():
    a, b = line_coefficients(lower, upper)
    det = a * B1 - A1 * b
    gain_X, gain_Y = B1 / abs(det), A1 / abs(det)
    response = np.linalg.solve(np.array([[A1, -B1], [a, -b]]), [0.0, 1.0])
    assert np.allclose(np.abs(response), [gain_X, gain_Y], rtol=1e-10)
    assert response[0] * response[1] > 0
    error_r = gain_Y * s2 / float(2 * C * r_ref)
    table.append((name, a, b, det, gain_X, gain_Y, error_r))


def khz(value, digits=16):
    return mp.nstr(value / 1000, digits)


print("c R_inf =", khz(rydberg_hz), "kHz")
print(f"mu/m_e = {float(mass_factor):.10f}")
print("X reference =", khz(X_ref), "kHz")
print(f"a0 = {float(bohr_fm):.4f} fm")
print(f"C = {float(C) / 1e3:.4f} kHz/fm^2")
print(f"chosen r = {float(r_ref):.2f} fm, r^2 = {float(y_ref):.4f} fm^2")
print(f"Y = 1S size shift, formula = {float(unit) / 1e3:.4f} kHz")
for shape in ("sphere", "shell"):
    for n in (1, 2):
        value = float(shift_hz[n, shape]) / 1e3
        print(f"{n}S size shift, solved, {shape} = {value:.4f} kHz")
print(f"2P size shift, nonrelativistic, sphere = {float(p_shift_hz):.2e} Hz")
print(f"1S-2S: A1 = {A1:.6f}, B1 = {B1:.6f}")
print(f"2S-4P: A2 = {A2:.6f}, B2 = {B2:.6f}, D = {D:.7f}")
print("model nu1 (1S-2S) =", khz(nu1), "kHz")
print("model nu2 (2S-4P1/2) =", khz(nu2), "kHz")
print("fine structure K1 =", khz(K1, 12), "kHz")
print("fine structure K2 =", khz(K2, 12), "kHz")
print("f1 = nu1 - K1 =", khz(f1), "kHz")
print("f2 = nu2 - K2 =", khz(f2), "kHz")
print("recovered X =", khz(X_found), "kHz")
print("recovered c R_inf =", khz(X_found / mass_factor), "kHz")
print(f"recovered Y = {float(Y_found) / 1e3:.4f} kHz")
print(f"recovered r = {float(r_found):.6f} fm")
print(f"chosen s1 = {s1:.0f} Hz, s2 = {s2 / 1e3:.0f} kHz")
print(f"sigma(X) = {sigma_X / 1e3:.4f} kHz")
print(f"sigma(c R_inf) = {sigma_X / float(mass_factor) / 1e3:.4f} kHz")
print(f"sigma(Y) = {sigma_Y / 1e3:.4f} kHz")
print(f"sigma(r^2) = {sigma_Y / float(C):.6f} fm^2")
print(f"sigma(r) = {sigma_Y / float(2 * C * r_ref):.6f} fm")
print(f"relative error of R_inf = {sigma_X / float(X_ref):.3e}")
print(f"relative error of 1S-2S = {s1 / float(nu1):.3e}")
print(f"ratio of these = {sigma_X / float(X_ref) * float(nu1) / s1:.1f}")
print(f"correlation = {1 - one_minus_corr:.9f}")
print(f"1 - correlation, full formula = {one_minus_corr:.4e}")
print(f"1 - correlation, small s1/s2 = {approx_corr:.4e}")
print(f"1 - correlation, random sample = {sample_gap:.4e}")
print(f"slope dX/dY, random sample = {sample_slope:.6f}")
print(f"sigma(X) at fixed Y = {conditional_X:.4f} Hz")
print(f"s1/A1 = {s1 / A1:.4f} Hz")
print(f"nu2 shift for r = {float(r_target):.2f} fm: {float(df2) / 1e3:.4f} kHz")
print(f"Y shift in that case = {float(dY_target) / 1e3:.4f} kHz")
print(f"X shift in that case = {float(dX_target) / 1e3:.4f} kHz")
print(f"r from complete model = {float(mp.sqrt(y_moved)):.7f} fm")
print(f"theory error t = {float(t) / 1e3:.0f} kHz: dr = {float(dr_theory):.6f} fm")
print("second line: A2, B2, D, gain X, gain Y, sigma(r)/fm at s2")
for name, a, b, det, gain_X, gain_Y, error_r in table:
    print(f"{name}: {a:.6f}, {b:.6f}, {det:.6f}, "
          f"{gain_X:.4f}, {gain_Y:.4f}, {error_r:.6f}")
print("finished without a failed check")
```

Output:

```
c R_inf = 3289841960250.0 kHz
mu/m_e = 0.9994556794
X reference = 3288051231581.753 kHz
a0 = 52917.7211 fm
C = 1563.8753 kHz/fm^2
chosen r = 0.84 fm, r^2 = 0.7056 fm^2
Y = 1S size shift, formula = 1103.4704 kHz
1S size shift, solved, sphere = 1103.4417 kHz
2S size shift, solved, sphere = 137.9302 kHz
1S size shift, solved, shell = 1103.4424 kHz
2S size shift, solved, shell = 137.9303 kHz
2P size shift, nonrelativistic, sphere = 1.03e-06 Hz
1S-2S: A1 = 0.750000, B1 = 0.875000
2S-4P: A2 = 0.187500, B2 = 0.125000, D = 0.0703125
model nu1 (1S-2S) = 2466068516861.361 kHz
model nu2 (2S-4P1/2) = 616521062075.7987 kHz
fine structure K1 = 30094140.5832 kHz
fine structure K2 = 11456292.1538 kHz
f1 = nu1 - K1 = 2466038422720.778 kHz
f2 = nu2 - K2 = 616509605783.6449 kHz
recovered X = 3288051231581.753 kHz
recovered c R_inf = 3289841960250.0 kHz
recovered Y = 1103.4704 kHz
recovered r = 0.840000 fm
chosen s1 = 10 Hz, s2 = 1 kHz
sigma(X) = 12.4445 kHz
sigma(c R_inf) = 12.4512 kHz
sigma(Y) = 10.6667 kHz
sigma(r^2) = 0.006821 fm^2
sigma(r) = 0.004060 fm
relative error of R_inf = 3.785e-12
relative error of 1S-2S = 4.055e-15
ratio of these = 933.3
correlation = 0.999999426
1 - correlation, full formula = 5.7397e-07
1 - correlation, small s1/s2 = 5.7398e-07
1 - correlation, random sample = 5.7135e-07
slope dX/dY, random sample = 1.166633
sigma(X) at fixed Y = 13.3333 Hz
s1/A1 = 13.3333 Hz
nu2 shift for r = 0.88 fm: 10.0870 kHz
Y shift in that case = 107.5946 kHz
X shift in that case = 125.5271 kHz
r from complete model = 0.8799994 fm
theory error t = 1 kHz: dr = 0.000381 fm
second line: A2, B2, D, gain X, gain Y, sigma(r)/fm at s2
2S-2P: 0.000000, 0.125000, -0.093750, 9.3333, 8.0000, 0.003045
2S-4P: 0.187500, 0.125000, 0.070312, 12.4444, 10.6667, 0.004060
2S-8D: 0.234375, 0.125000, 0.111328, 7.8596, 6.7368, 0.002564
1S-3S: 0.888889, 0.962963, 0.055556, 15.7500, 13.5000, 0.005138
2P-4D: 0.187500, 0.000000, 0.164062, 5.3333, 4.5714, 0.001740
finished without a failed check
```
